# Stripe Domains on One Electrode and in a Freestanding Double Film: verification in Python

```python
"""
Result under test: a film with rigid stripe polarization +P/-P, thickness d, on
one ideal electrode has half the energy per area of a freestanding film of
thickness 2d at every stripe width w, hence the same equilibrium width.

Symbols: w stripe width (period 2w), gamma wall energy per wall area,
eps_x, eps_z relative permittivities of the linear background response,
kappa = sqrt(eps_x eps_z), s = sqrt(eps_x/eps_z), k = n pi/w with n odd.
gap = vacuum thickness between film and conductor: 0 is an ideal electrode,
infinity a freestanding film. A small value stands for an electrode with
screening length l and permittivity eps_m, gap = l/eps_m, as long as k l << 1.
"""
from typing import NamedTuple
import numpy as np
from scipy import constants, integrate, optimize, sparse, special
from scipy.sparse.linalg import spsolve


class Material(NamedTuple):
    P: float
    gamma: float
    eps_x: float
    eps_z: float
    eps0: float


ODD = np.arange(1, 4001, 2)


def field_energy(w, d, m, gap, wall_half_width=0.0):
    """Electrostatic energy per area from the harmonics of both charged faces."""
    kappa, s = np.sqrt(m.eps_x * m.eps_z), np.sqrt(m.eps_x / m.eps_z)
    k = np.pi * ODD / w
    x = s * k * d
    C = 1 / np.tanh(x)
    S = 2 * np.exp(-x) / (-np.expm1(-2 * x))
    y = np.tanh(k * gap)
    response = ((2 * kappa * (C - S) + 1) * y + 1) / (
        (kappa * C + 1) * (kappa * C * y + 1) - (kappa * S) ** 2 * y)
    sigma = 4 * m.P / (np.pi * ODD)
    if wall_half_width > 0:
        sigma = sigma * wall_smoothing(k, wall_half_width)
    return np.sum(sigma ** 2 * response / (4 * m.eps0 * k))


def wall_smoothing(k, xi):
    """Factor on each harmonic when a sharp wall becomes tanh(x/xi)."""
    r = np.pi * k * xi / 2
    return 2 * r * np.exp(-r) / (-np.expm1(-2 * r))


def total_energy(w, d, m, gap, wall_half_width=0.0):
    return m.gamma * d / w + field_energy(w, d, m, gap, wall_half_width)


def equilibrium_width(d, m, gap, wall_half_width=0.0):
    best = optimize.minimize_scalar(
        lambda u: total_energy(d * np.exp(u), d, m, gap, wall_half_width),
        bounds=(np.log(0.01), np.log(300)), method="bounded",
        options={"xatol": 1e-10})
    return d * np.exp(best.x)


def electrode_potential(x, depth, w, d, m):
    """Potential in a film on an ideal electrode; x from a domain centre,
    depth measured down from the top face."""
    kappa, s = np.sqrt(m.eps_x * m.eps_z), np.sqrt(m.eps_x / m.eps_z)
    k = np.pi * ODD / w
    sign = (-1.0) ** ((ODD - 1) // 2)
    top = 4 * m.P / (np.pi * ODD) * sign / (
        m.eps0 * k * (1 + kappa / np.tanh(s * k * d)))
    profile = np.exp(-s * k * depth) * np.expm1(-2 * s * k * (d - depth)) \
        / np.expm1(-2 * s * k * d)
    return np.cos(np.outer(np.atleast_1d(x), k)) @ (top * profile)


def grid_solution(w, d, m, below, above=8.0, nx=32, cells=12):
    """Finite-volume Poisson solution from one domain centre to the next.
    Grounded planes lie at distance 'below' under and 'above' over the film.
    Returns energy per area and potentials at the interior grid levels."""
    nb, nf, na = (int(round(t * cells)) for t in (below, d, above))
    nz, h, hx = nb + nf + na, 1.0 / cells, w / nx
    ez, ex = np.ones(nz), np.ones(nz)
    ez[nb:nb + nf], ex[nb:nb + nf] = m.eps_z, m.eps_x
    vertical = sparse.diags(
        [-ez[1:-1] / h, (ez[:-1] + ez[1:]) / h, -ez[1:-1] / h], [-1, 0, 1])
    main = np.full(nx, 2.0)
    main[[0, -1]] = 1.0
    side = -np.ones(nx - 1)
    lateral = sparse.diags([side, main, side], [-1, 0, 1]) / hx ** 2
    weight = sparse.diags([(ex[:-1] + ex[1:]) * h / 2], [0])
    matrix = sparse.kron(vertical, sparse.identity(nx)) \
        + sparse.kron(weight, lateral)
    stripe = m.P * np.where(np.arange(nx) < nx // 2, 1.0, -1.0)
    charge = np.zeros((nz - 1, nx))
    charge[nb + nf - 1] += stripe
    if nb > 0:
        charge[nb - 1] -= stripe
    phi = spsolve(sparse.csc_matrix(matrix), charge.ravel() / m.eps0)
    phi = phi.reshape(nz - 1, nx)
    return 0.5 * np.sum(charge * phi) / nx, phi


def relative(a, b):
    return abs(a / b - 1)


INF = np.inf

# ---- Tests in reduced units (P = eps0 = d = 1), a film too thin for Kittel's law
thin = Material(P=1.0, gamma=0.2, eps_x=6.0, eps_z=3.0, eps0=1.0)

# Mirror claim on the grid: potentials and energies of the two problems
w_test = 3.0
U_el, phi_el = grid_solution(w_test, 1.0, thin, below=0.0)
U_double, phi_double = grid_solution(w_test, 2.0, thin, below=8.0)
U_gap, _ = grid_solution(w_test, 1.0, thin, below=0.25)
middle = phi_double.shape[0] // 2
scale = np.abs(phi_el).max()
mirror_error = np.abs(phi_double[middle + 1:] - phi_el).max() / scale
assert np.abs(phi_double[middle]).max() < 1e-9 * scale
assert mirror_error < 1e-9
assert relative(U_double, 2 * U_el) < 1e-9
assert relative(U_gap, U_el) > 0.05      # an imperfect contact must break it

# Harmonic series against the grid (tolerances: second-order grid error)
grid_error = max(relative(U_el, field_energy(w_test, 1.0, thin, 0.0)),
                 relative(U_double, field_energy(w_test, 2.0, thin, INF)),
                 relative(U_gap, field_energy(w_test, 1.0, thin, 0.25)))
assert grid_error < 0.015
x_nodes = (np.arange(32) + 0.5) * w_test / 32
for row, depth in ((11, 0.0), (5, 0.5)):
    series = electrode_potential(x_nodes, depth, w_test, 1.0, thin)
    assert np.abs(series - phi_el[row]).max() < 0.02 * scale

# Direct Coulomb integral with real and image line charges, no dielectric
bare = Material(P=1.0, gamma=0.2, eps_x=1.0, eps_z=1.0, eps0=1.0)


def line_array(u, z, period):
    return -np.log(4 * (np.sinh(np.pi * z / period) ** 2
                        + np.sin(np.pi * u / period) ** 2)) / (4 * np.pi)


period = 2 * w_test
coulomb = integrate.quad(
    lambda u: (1 - 4 * u / period) * (line_array(u, 0.0, period)
                                      - line_array(u, 2.0, period)),
    0, period / 2, epsabs=1e-11, epsrel=1e-10, limit=200)[0]
coulomb_error = relative(coulomb, field_energy(w_test, 1.0, bare, 0.0))
assert coulomb_error < 1e-6

# Energy identity at 40 widths, from the two-face formula at gap 0 and infinity
identity_error = max(
    relative(total_energy(w, 2.0, m, INF), 2 * total_energy(w, 1.0, m, 0.0))
    for m in (thin, bare) for w in np.geomspace(0.2, 50, 40))
assert identity_error < 1e-9

# Equilibrium widths: series and grid; the equal-thickness ratio is not sqrt(2)
thin_el = equilibrium_width(1.0, thin, 0.0)
thin_double = equilibrium_width(2.0, thin, INF)
thin_same = equilibrium_width(1.0, thin, INF)
assert relative(thin_el, thin_double) < 1e-5
assert abs(thin_el / thin_same - np.sqrt(2)) > 0.1


def grid_width(d, below):
    best = optimize.minimize_scalar(
        lambda u: thin.gamma * d / np.exp(u)
        + grid_solution(np.exp(u), d, thin, below)[0],
        bounds=(np.log(1.5), np.log(8.0)), method="bounded",
        options={"xatol": 1e-6})
    return np.exp(best.x)


grid_el, grid_double = grid_width(1.0, 0.0), grid_width(2.0, 8.0)
assert relative(grid_el, grid_double) < 1e-4
assert relative(grid_el, thin_el) < 0.03

# Smoothing factor of a tanh wall against its Fourier integral
smooth = integrate.quad(lambda x: np.cos(1.7 * x) / (0.8 * np.cosh(x / 0.4) ** 2),
                        -10, 10, points=[0.0], limit=200)[0]
assert relative(smooth, wall_smoothing(1.7, 0.4)) < 1e-7

# ---- Worked example, SI inside, engineering units in print
nm = 1e-9
film = Material(P=0.50, gamma=0.100, eps_x=120.0, eps_z=30.0,
                eps0=constants.epsilon_0)
d = 10 * nm
kappa = np.sqrt(film.eps_x * film.eps_z)
w_el = equilibrium_width(d, film, 0.0)
w_double = equilibrium_width(2 * d, film, INF)
w_same = equilibrium_width(d, film, INF)
w_kittel = np.sqrt(2 * np.pi ** 3 * film.eps0 * (1 + kappa) * film.gamma * d
                   / (7 * special.zeta(3) * film.P ** 2))
assert relative(w_el, w_double) < 1e-5
assert relative(w_el, w_kittel) < 1e-4
assert relative(w_el / w_same, np.sqrt(2)) < 1e-4

# One minimum only, in each case whose width is used above
for m, t, gap in ((film, d, 0.0), (film, d, INF), (thin, 1.0, 0.0),
                  (thin, 1.0, INF)):
    curve = [total_energy(t * r, t, m, gap) for r in np.geomspace(0.05, 200, 500)]
    assert np.count_nonzero(np.diff(np.sign(np.diff(curve)))) == 1

# Sizes of neglected effects
k1 = np.pi / w_el
lengths = (0.002 * nm, 0.02 * nm, 0.1 * nm)
w_screen = [equilibrium_width(d, film, length) for length in lengths]
assert w_el > w_screen[0] > w_screen[1] > w_screen[2] > w_same
w_adsorbed = equilibrium_width(d, film._replace(P=film.P / 2), 0.0)
xi = 0.4 * nm
w_smooth = equilibrium_width(d, film, 0.0, xi)
w_smooth_double = equilibrium_width(2 * d, film, INF, xi)
assert relative(w_smooth, w_smooth_double) < 1e-5
w_soft = equilibrium_width(
    d, film._replace(eps_x=2 * film.eps_x, eps_z=2 * film.eps_z), 0.0)
cell = 0.4 * nm
phi_top = electrode_potential(0.0, 0.0, w_el, d, film)[0]
phi_cell = electrode_potential(0.0, cell, w_el, d, film)[0]
E_cell = (phi_top - phi_cell) / cell
induced = film.eps0 * (film.eps_z - 1) * E_cell / film.P
decay = np.sqrt(film.eps_z / film.eps_x) / k1
F_min = total_energy(w_el, d, film, 0.0)
penalty = total_energy(1.2 * w_el, d, film, 0.0) / F_min - 1

print("TESTS, reduced units (thin film: eps_x=%g eps_z=%g gamma=%g d=1)"
      % (thin.eps_x, thin.eps_z, thin.gamma))
print("grid: mirror error of potential, relative: %.1e" % mirror_error)
print("grid: U_double / U_electrode at w=3: %.6f" % (U_double / U_el))
print("series against grid, largest energy error: %.2f %%" % (100 * grid_error))
print("series against Coulomb integral, relative: %.1e" % coulomb_error)
print("energy identity, largest relative error: %.1e" % identity_error)
print("width, electrode d=1: %.4f (grid %.4f)" % (thin_el, grid_el))
print("width, freestanding 2d: %.4f (grid %.4f)" % (thin_double, grid_double))
print("width, freestanding d: %.4f" % thin_same)
print("ratio electrode/freestanding at equal d: %.4f" % (thin_el / thin_same))
print("EXAMPLE, model inputs")
print("P = %.0f uC/cm2, gamma = %.0f mJ/m2" % (film.P * 100, film.gamma * 1e3))
print("eps_x = %g, eps_z = %g, kappa = %.1f, d = %.0f nm"
      % (film.eps_x, film.eps_z, kappa, d / nm))
print("EXAMPLE, results")
print("width on electrode, d: %.4f nm" % (w_el / nm))
print("width freestanding, 2d: %.4f nm" % (w_double / nm))
print("width freestanding, d: %.4f nm" % (w_same / nm))
print("Kittel closed form on electrode: %.4f nm" % (w_kittel / nm))
print("ratio electrode/freestanding at equal d: %.5f" % (w_el / w_same))
print("wall energy on electrode: %.2f mJ/m2" % (1e3 * film.gamma * d / w_el))
print("field energy on electrode: %.2f mJ/m2"
      % (1e3 * field_energy(w_el, d, film, 0.0)))
print("total energy on electrode, d: %.2f mJ/m2" % (1e3 * F_min))
print("total energy freestanding, 2d: %.2f mJ/m2"
      % (1e3 * total_energy(w_double, 2 * d, film, INF)))
for t in (5, 20, 40):
    print("d = %2d nm: width electrode %.3f nm, freestanding 2d %.3f nm"
          % (t, equilibrium_width(t * nm, film, 0.0) / nm,
             equilibrium_width(2 * t * nm, film, INF) / nm))
print("NEGLECTED EFFECTS, sized for the example")
for length, w in zip(lengths, w_screen):
    print("effective screening length %.3f nm: kappa k1 lambda = %.3f, width %.3f nm (%+.1f %%)"
          % (length / nm, kappa * k1 * length, w / nm, 100 * (w / w_el - 1)))
print("top-face charge: %.2f e/nm2" % (film.P * nm ** 2 / constants.e))
print("width on ideal electrode if adsorbates cancel half of it: %.3f nm" % (w_adsorbed / nm))
print("wall half-width %.1f nm: width %.3f nm (%+.1f %%), freestanding 2d %.3f nm"
      % (xi / nm, w_smooth / nm, 100 * (w_smooth / w_el - 1), w_smooth_double / nm))
print("mean field in top %.1f nm at domain centre: %.2f MV/cm"
      % (cell / nm, E_cell / 1e8))
print("induced polarization there / P: %.3f" % induced)
print("decay depth of first harmonic: %.3f nm" % (decay / nm))
print("width if both permittivities double: %.3f nm" % (w_soft / nm))
print("surface potential span: %.3f V (rough band gap taken as %.0f eV)"
      % (2 * phi_top, 3.0))
print("energy penalty for a width 20 %% too large: %.2f %%" % (100 * penalty))
print("all tests passed")
```

Printed output:

```
TESTS, reduced units (thin film: eps_x=6 eps_z=3 gamma=0.2 d=1)
grid: mirror error of potential, relative: 5.8e-14
grid: U_double / U_electrode at w=3: 2.000000
series against grid, largest energy error: 0.16 %
series against Coulomb integral, relative: 1.7e-08
energy identity, largest relative error: 2.0e-15
width, electrode d=1: 3.6770 (grid 3.6463)
width, freestanding 2d: 3.6770 (grid 3.6463)
width, freestanding d: 14.4882
ratio electrode/freestanding at equal d: 0.2538
EXAMPLE, model inputs
P = 50 uC/cm2, gamma = 100 mJ/m2
eps_x = 120, eps_z = 30, kappa = 60.0, d = 10 nm
EXAMPLE, results
width on electrode, d: 3.9902 nm
width freestanding, 2d: 3.9902 nm
width freestanding, d: 2.8215 nm
Kittel closed form on electrode: 3.9902 nm
ratio electrode/freestanding at equal d: 1.41421
wall energy on electrode: 250.61 mJ/m2
field energy on electrode: 250.61 mJ/m2
total energy on electrode, d: 501.22 mJ/m2
total energy freestanding, 2d: 1002.45 mJ/m2
d =  5 nm: width electrode 2.822 nm, freestanding 2d 2.822 nm
d = 20 nm: width electrode 5.643 nm, freestanding 2d 5.643 nm
d = 40 nm: width electrode 7.980 nm, freestanding 2d 7.980 nm
NEGLECTED EFFECTS, sized for the example
effective screening length 0.002 nm: kappa k1 lambda = 0.094, width 3.968 nm (-0.6 %)
effective screening length 0.020 nm: kappa k1 lambda = 0.945, width 3.512 nm (-12.0 %)
effective screening length 0.100 nm: kappa k1 lambda = 4.724, width 3.003 nm (-24.7 %)
top-face charge: 3.12 e/nm2
width on ideal electrode if adsorbates cancel half of it: 7.980 nm
wall half-width 0.4 nm: width 3.862 nm (-3.2 %), freestanding 2d 3.862 nm
mean field in top 0.4 nm at domain centre: 14.92 MV/cm
induced polarization there / P: 0.766
decay depth of first harmonic: 0.635 nm
width if both permittivities double: 5.620 nm
surface potential span: 2.743 V (rough band gap taken as 3 eV)
energy penalty for a width 20 % too large: 1.67 %
all tests passed
```
